# Zero-field doublets of the negative silicon vacancy in SiC under strain

## Problem

The negatively charged silicon vacancy in 4H-SiC is an implantable spin qubit. Its electronic ground state is an orbital singlet with spin \(S=3/2\). Take \(z\) along the crystal \(c\) axis, use dimensionless spin operators, and divide all energies by \(h\), so that they are frequencies in MHz. Without strain or magnetic field the spin Hamiltonian is

\[
H_0=D\left[S_z^2-\tfrac13 S(S+1)\right],\qquad D>0 .
\]

Transverse strain adds the term \(E(S_x^2-S_y^2)\), with \(E\) real.

**(a)** Find the levels and eigenstates of \(H_0\).

**(b)** Diagonalize \(H=H_0+E(S_x^2-S_y^2)\). Give the gap, the composition of the states, and the limits of weak and strong strain.

**(c)** The site symmetry allows strain to produce other spin terms as well. Determine whether any of them can split a doublet at zero magnetic field.

**(d)** Find what the same strain term does to a spin \(S=1\), and what a magnetic field along \(c\) does to the strained spin 3/2.

**(e)** Evaluate the results for \(D=35\) MHz, \(g=2.00\), a spin-strain coefficient of 1000 MHz per unit strain, and \(\varepsilon_{xx}=-\varepsilon_{yy}=0.001\), with \(E\) equal to the coefficient times \(\varepsilon_{xx}-\varepsilon_{yy}\). Estimate the effects of a stray field of 0.05 mT, of a strain that also changes \(D\), and of one neighbouring \(^{29}\)Si nucleus with an isotropic hyperfine coupling of 9 MHz.

## Solution

### (a) The axial Hamiltonian

For \(S=3/2\), \(S(S+1)/3=(15/4)/3=5/4\). The states \(|m\rangle\) with \(S_z|m\rangle=m|m\rangle\) are eigenstates of \(S_z^2\), and therefore of \(H_0\):

\[
m=\pm\tfrac32:\; D\left(\tfrac94-\tfrac54\right)=+D,
\qquad
m=\pm\tfrac12:\; D\left(\tfrac14-\tfrac54\right)=-D .
\]

There are two doublets, separated by \(2D\). For negative \(D\) they would exchange places and the gap would be \(2|D|\).

### (b) Adding the strain term

With \(S_\pm=S_x\pm iS_y\), we have \(S_x=(S_++S_-)/2\) and \(S_y=(S_+-S_-)/(2i)\). Squaring gives

\[
S_x^2=\tfrac14(S_+^2+S_-^2+S_+S_-+S_-S_+),
\]
\[
S_y^2=-\tfrac14(S_+^2+S_-^2-S_+S_--S_-S_+).
\]

The mixed products cancel in the difference:

\[
S_x^2-S_y^2=\tfrac12(S_+^2+S_-^2).
\]

The strain term thus changes \(m\) by two. The ladder rule \(S_+|m\rangle=\sqrt{S(S+1)-m(m+1)}\,|m+1\rangle\) gives

\[
S_+|-\tfrac32\rangle=\sqrt3\,|-\tfrac12\rangle,\quad
S_+|-\tfrac12\rangle=2\,|\tfrac12\rangle,\quad
S_+|\tfrac12\rangle=\sqrt3\,|\tfrac32\rangle .
\]

Both two-step elements, \(\langle\tfrac32|S_+^2|-\tfrac12\rangle\) and \(\langle\tfrac12|S_+^2|-\tfrac32\rangle\), equal \(2\sqrt3\). Multiplication by \(E/2\) gives a coupling \(\sqrt3E\).

The four states separate into the pairs \(\{|\tfrac32\rangle,|-\tfrac12\rangle\}\) and \(\{|-\tfrac32\rangle,|\tfrac12\rangle\}\). In each pair, in the order written, the Hamiltonian is the same matrix:

\[
h=\begin{pmatrix}D&\sqrt3E\\ \sqrt3E&-D\end{pmatrix}.
\]

Its characteristic equation is

\[
(D-\lambda)(-D-\lambda)-3E^2=\lambda^2-D^2-3E^2=0 ,
\]

so that

\[
\boxed{\lambda=\pm\Delta,\qquad \Delta=\sqrt{D^2+3E^2}}
\]

Each value occurs once in each block, hence twice in all. The strain widens the gap to \(2\Delta\) but splits neither doublet.

To find the states, define \(\theta\) by \(\cos2\theta=D/\Delta\) and \(\sin2\theta=\sqrt3E/\Delta\). Then \(h\) acts on the column \((\cos\theta,\sin\theta)\) as

\[
\Delta\begin{pmatrix}\cos2\theta\cos\theta+\sin2\theta\sin\theta\\
\sin2\theta\cos\theta-\cos2\theta\sin\theta\end{pmatrix}
=\Delta\begin{pmatrix}\cos\theta\\ \sin\theta\end{pmatrix}.
\]

The upper doublet is therefore

\[
|u_\pm\rangle=\cos\theta\,|\pm\tfrac32\rangle+\sin\theta\,|\mp\tfrac12\rangle ,
\]

and the lower doublet consists of the orthogonal combinations \(-\sin\theta|\pm\tfrac32\rangle+\cos\theta|\mp\tfrac12\rangle\). The weight of \(m=\pm3/2\) in the upper states is

\[
\cos^2\theta=\tfrac12(1+\cos2\theta)=\tfrac12\left(1+\frac D\Delta\right).
\]

**Weak strain.** For \(3E^2\ll D^2\), the expansion \(\sqrt{1+x}\simeq1+x/2\) with \(x=3E^2/D^2\) gives

\[
2\Delta-2D\simeq\frac{3E^2}{D}.
\]

There is no term linear in \(E\), because the strain operator has no matrix elements within either axial doublet: it changes \(m\) by two, whereas the members of a doublet differ by three or by one.

**Strong strain.** For \(|E|\gg D\), \(\Delta\to\sqrt3|E|\) and both weights tend to one half. The states are then strongly mixed, but the degeneracy is unchanged.

### (c) The general strain Hamiltonian

The threefold axis of the unstrained site allows only terms that change \(m\) by a multiple of three, which excludes the \(E\) term. Strain removes this restriction. With \(x\) in a mirror plane of the site, \(\varepsilon_{xx}-\varepsilon_{yy}\) can produce \(S_xS_z+S_zS_x\) as well as \(S_x^2-S_y^2\). The \(E\) term alone is thus a special case, and the question must be answered for every term that strain can create.

**Which terms are possible.** Strain does not change sign under time reversal, so its spin Hamiltonian must be even under that operation. The Hermitian operators on four states form a real space of dimension 16. Sorted by their behaviour under rotation they have ranks 0, 1, 2 and 3, with \(1+3+5+7=16\) members. A rank-\(k\) operator is built from symmetrized products of \(k\) spin components and acquires the factor \((-1)^k\) when every component changes sign. The even operators are the identity and the five of rank 2. Apart from a common energy shift, the general Hamiltonian is

\[
\begin{aligned}
H={}&D(S_z^2-\tfrac54)+E(S_x^2-S_y^2)+G(S_xS_y+S_yS_x)\\
&+F(S_xS_z+S_zS_x)+K(S_yS_z+S_zS_y).
\end{aligned}
\]

**Its matrix.** From the ladder operators, \(S_xS_y+S_yS_x=(S_+^2-S_-^2)/(2i)\), so \(G\) adds \(-i\sqrt3G\) wherever \(E\) gives \(\sqrt3E\) above the diagonal. For the \(F\) term,

\[
\tfrac12\langle m+1|S_+S_z+S_zS_+|m\rangle=\tfrac12(2m+1)\langle m+1|S_+|m\rangle .
\]

This equals \(\sqrt3\) for \(m=\tfrac12\), zero for \(m=-\tfrac12\) and \(-\sqrt3\) for \(m=-\tfrac32\). The \(K\) term has the same elements multiplied by \(-i\). With \(p=\sqrt3(F-iK)\), \(q=\sqrt3(E-iG)\), and the order \(m=\tfrac32,\tfrac12,-\tfrac12,-\tfrac32\),

\[
H=\begin{pmatrix}
D&p&q&0\\
p^*&-D&0&q\\
q^*&0&-D&-p\\
0&q^*&-p^*&D
\end{pmatrix}.
\]

**Its square.** Each diagonal element of \(H^2\) is \(D^2+|p|^2+|q|^2\). The elements above the diagonal are

\[
\begin{aligned}
(H^2)_{12}&=Dp-pD=0, & (H^2)_{13}&=Dq-qD=0,\\
(H^2)_{14}&=pq-qp=0, & (H^2)_{23}&=p^*q-qp^*=0,\\
(H^2)_{24}&=-Dq+qD=0, & (H^2)_{34}&=Dp-pD=0 .
\end{aligned}
\]

Those below vanish because \(H^2\) is Hermitian. Hence

\[
H^2=\Delta^2\,\mathbb 1,\qquad
\Delta^2=D^2+3(E^2+G^2+F^2+K^2).
\]

Every eigenvalue is \(+\Delta\) or \(-\Delta\). The trace of \(H\) is zero, so for \(\Delta>0\) the two signs occur equally often, twice each. No strain can split either doublet.

**The reason in terms of symmetry.** Time reversal is \(T=e^{-i\pi S_y}\mathcal K\), where \(\mathcal K\) is complex conjugation in the \(|m\rangle\) basis. There \(S_x\) and \(S_z\) are real and \(S_y\) is imaginary, so \(\mathcal K\) reverses \(S_y\) only. The rotation by \(\pi\) about \(y\) reverses \(S_x\) and \(S_z\). Together they reverse all three components.

The matrix \(e^{-i\pi S_y}\) is real, and therefore \(T^2=e^{-2\pi iS_y}\). The eigenvalues of \(S_y\) are half-odd integers, which gives \(T^2=-1\).

If \(H\psi=\lambda\psi\) and \(H\) commutes with \(T\), then \(T\psi\) has the same energy. To see that it is a different state, use the antiunitary rule \(\langle T\phi|T\chi\rangle=\langle\chi|\phi\rangle\) with \(\phi=\psi\) and \(\chi=T\psi\):

\[
\langle T\psi|T^2\psi\rangle=\langle T\psi|\psi\rangle .
\]

The left side is \(-\langle T\psi|\psi\rangle\), so the overlap is zero. This is Kramers' theorem. It requires an odd number of half-integer spins in the whole system and no term that is odd under time reversal.

### (d) Two cases in which levels split

**Spin 1.** Here \(S(S+1)/3=2/3\), and \(H_0\) gives \(D/3\) for \(m=\pm1\) and \(-2D/3\) for \(m=0\). Since \(\langle1|S_+^2|-1\rangle=\sqrt2\cdot\sqrt2=2\), the strain term couples \(m=\pm1\) with strength \(E\). The levels are

\[
\frac D3+E,\qquad \frac D3-E,\qquad -\frac{2D}3 .
\]

The two states that were degenerate at \(D/3\) split by \(2|E|\), linearly in the strain. For integer spin \(T^2=+1\), and the orthogonality argument fails.

**Magnetic field along \(c\).** Add \(bS_z\), with \(b=g\mu_BB/h\). In the block \(\{|\tfrac32\rangle,|-\tfrac12\rangle\}\) the diagonal elements become \(D+\tfrac32b\) and \(-D-\tfrac12b\). Their mean is \(b/2\) and half their difference is \(D+b\). In the other block they are \(D-\tfrac32b\) and \(-D+\tfrac12b\), with mean \(-b/2\) and half-difference \(D-b\). The levels are

\[
\frac b2\pm\sqrt{(D+b)^2+3E^2},\qquad
-\frac b2\pm\sqrt{(D-b)^2+3E^2}.
\]

To first order in \(b\), \(\sqrt{(D\pm b)^2+3E^2}\simeq\Delta\pm bD/\Delta\). Subtracting the two upper levels, and then the two lower ones, gives

\[
\delta_{\rm up}=|b|\left(1+\frac{2D}\Delta\right),\qquad
\delta_{\rm low}=|b|\left|1-\frac{2D}\Delta\right| .
\]

Without strain these are \(3|b|\) and \(|b|\), as expected for \(m=\pm\tfrac32\) and \(m=\pm\tfrac12\).

At \(E=D\) we have \(\Delta=2D\), and the first-order splitting of the lower doublet vanishes. Using \(S_x^2+S_z^2=\tfrac{15}4-S_y^2\), the Hamiltonian at this point is

\[
H=D\left(\tfrac{15}4-2S_y^2-\tfrac54\right)=-2D\left(S_y^2-\tfrac54\right).
\]

The spin is now axial about \(y\), and its lower states have \(m_y=\pm\tfrac32\). A field along \(z\) changes \(m_y\) by one and cannot connect them in first order.

### (e) Numbers

**Gap and states.** The strain parameter is \(E=1000\times0.002=2\) MHz, and the coupling is \(\sqrt3E=3.46\) MHz. Then

\[
\Delta=\sqrt{35^2+3\times2^2}=\sqrt{1237}=35.17\ \text{MHz}.
\]

The gap rises from 70.00 to 70.34 MHz, which is 291 neV. The increase of 0.34 MHz agrees with \(3E^2/D=12/35=0.34\) MHz. The upper doublet has weight \(\tfrac12(1+35/35.17)=0.998\) on \(m=\pm\tfrac32\) and 0.002 on \(m=\mp\tfrac12\). For a spin 1 with the same \(E\), the upper pair would be split by 4 MHz.

**Other strain terms.** If the same strain also produces \(F=E\), then \(\Delta^2=35^2+3(4+4)\) and the gap is 70.68 MHz. The increase doubles to 0.68 MHz.

A larger change comes from the axial term. Replace the strain by \(\varepsilon_{xx}=0.002\), \(\varepsilon_{yy}=\varepsilon_{zz}=0\), which leaves \(\varepsilon_{xx}-\varepsilon_{yy}\) and \(E\) as before. The sum \(\varepsilon_{xx}+\varepsilon_{yy}\) is no longer zero and can shift \(D\) linearly. If its coefficient is also 1000 MHz, \(D\) becomes 37 MHz and the gap 74.3 MHz. The linear shift then dominates the response of the gap, but the doublets still do not split.

**Stray field.** For 0.05 mT along \(c\), \(b=1.40\) MHz. With \(2D/\Delta=1.990\), the splittings are

\[
\delta_{\rm up}=1.40\times2.990=4.19\ \text{MHz},\qquad
\delta_{\rm low}=1.40\times0.990=1.39\ \text{MHz}.
\]

For this field direction both exceed the quadratic shift of the gap (0.34 MHz, or 0.68 MHz with \(F=E\)), but not the 4.3 MHz shift found when the strain also changes \(D\). The same field along \(x\) or \(y\) splits the lower doublet by 2.6 or 3.0 MHz, but the upper one by only about 0.2 MHz. A doublet splitting seen for a single centre at nominally zero field may therefore come from an uncompensated field, and cannot come from strain acting on an isolated spin 3/2.

**One nuclear spin.** The coupling \(A\,\mathbf S\cdot\mathbf I\) with \(I=\tfrac12\) gives eight levels. The combined system contains two half-integer spins, so \(T^2=(-1)^2=+1\) and Kramers' theorem no longer requires degeneracy. Diagonalization with \(A=9\) MHz gives

- lower group: −46.4, −34.8, −33.1 and −28.4 MHz;
- upper group: 28.56, 30.26, 41.89 and 41.92 MHz.

All eight are distinct, with a smallest gap of 0.035 MHz.

The upper group can be understood by perturbation theory. In first order, \(AS_zI_z\) moves the \(m=\pm\tfrac32\) states by \(\pm\tfrac34A=\pm6.75\) MHz, from 35 MHz to 41.75 and 28.25 MHz. The pair at 28.25 MHz consists of \(|\tfrac32,\downarrow\rangle\) and \(|-\tfrac32,\uparrow\rangle\), where the arrow is the nuclear spin. Two second-order paths connect these states, through \(|\tfrac12,\uparrow\rangle\) and \(|-\tfrac12,\downarrow\rangle\). Each combines one strain element \(\sqrt3E\) with one hyperfine element \(\tfrac{\sqrt3}2A\), whose product is \(\tfrac32AE=27\) MHz². The starting states lie at \(35-6.75=28.25\) MHz and the intermediate states at \(-35+2.25=-32.75\) MHz, a difference of 61 MHz. The effective coupling is \(2\times27/61=0.89\) MHz, and the predicted splitting is twice this, 1.8 MHz. Diagonalization gives 1.7 MHz. The same two intermediate states also raise each starting state by the sum of the squared elements divided by the energy difference, \((3E^2+\tfrac34A^2)/(61\ \text{MHz})=(12+60.75)/61=1.2\) MHz. This puts the centre of the pair at 29.4 MHz, in agreement with the diagonalization. In the presence of a nuclear spin, strain therefore does contribute to a splitting.

**Comparison with real centres.** A gap near 70 MHz is typical of the centre known as V2 in 4H-SiC. The centre V1 has a gap of only a few MHz, so the same \(E\) would not be a weak perturbation there. The spin-strain coefficient used here is an assumed round number, not a measured value. A strain of 0.001 corresponds to a stress of some hundreds of MPa, and the strain at a given centre depends on the sample and its processing. At a tenth of this strain, the quadratic shift \(3E^2/D\) would be a hundred times smaller.

In natural-abundance material a vacancy is often not free of neighbouring nuclear spins. With 4.7% \(^{29}\)Si and 1.1% \(^{13}\)C, the fraction of vacancies with no nuclear spin on the nearest 4 carbon and 12 silicon sites is \(0.953^{12}\times0.989^4=0.537\). The other 46% have at least one, and for a single \(^{29}\)Si with the coupling assumed here the levels move by up to about 11 MHz. More distant nuclei, not counted here, couple to the remaining centres too.

**Temperature.** At 300 K the difference between the total populations of the two doublets is \(\tanh(h\,2\Delta/2k_BT)=5.6\times10^{-6}\), with \(2\Delta\) as a frequency. Thermal equilibrium thus leaves the two doublets almost equally populated. Optical pumping can produce a much larger population difference.

The levels, gaps and splittings for the field along \(c\) are listed with more digits in the numerical output.

## Values computed for the example and the checks

```
Input D: 35.0 MHz
Input g factor: 2.00 (no unit)
Input spin-strain coefficient: 1000 MHz per unit strain
Input strain eps_xx, eps_yy: 0.0010, -0.0010 (no unit)
Strain parameter E: 2.000 MHz
Axial levels: -35.000, -35.000, 35.000, 35.000 MHz
Axial gap 2D: 70.000 MHz
Off-diagonal element sqrt(3) E: 3.4641 MHz
Strained levels: -35.1710, -35.1710, 35.1710, 35.1710 MHz
Strained gap 2 Delta: 70.3420 MHz
Strained gap in energy: 290.9 neV
Gap shift by diagonalization: 0.3420 MHz
Gap shift 3E^2/D: 0.3429 MHz
Upper doublet, weight on m = +-3/2: 0.99757 (no unit)
Upper doublet, weight on m = -+1/2: 0.00243 (no unit)
Numerical splitting, lower doublet: 0.0e+00 MHz
Numerical splitting, upper doublet: 0.0e+00 MHz
Dimension of time-even operator space: 6 (no unit)
Spin-1 control, splitting of upper pair: 4.000 MHz
Stray field along c: 0.050 mT
Zeeman frequency b: 1.3996 MHz
Stray-field splitting, upper doublet: 4.1852 MHz
Stray-field splitting, lower doublet: 1.3860 MHz
Uniaxial strain, assumed change of D: 2.000 MHz
Uniaxial strain, gap: 74.3236 MHz
Gap with added SxSz term, F = E: 70.6824 MHz
Input hyperfine coupling, one 29Si: 9.0 MHz
Levels with one 29Si, lower four: -46.386, -34.762, -33.056, -28.421 MHz
Levels with one 29Si, upper four: 28.556, 30.262, 41.886, 41.921 MHz
Smallest gap with one 29Si: 0.0349 MHz
Input abundance of 29Si, 13C: 4.7, 1.1 percent
Vacancies with no nuclear spin on 12 Si + 4 C sites: 53.7 percent
Temperature: 300 K
Thermal population contrast of the doublets: 5.63e-06 (no unit)
```
